# Perfect Transfer Length in an Array of Five Coupled Waveguides: a numerical check

```python
"""Perfect transfer in five waveguides.

Result under test: for neighbour couplings kappa_n = kappa0*sqrt(n*(5-n)),
light launched in guide 1 is first wholly in guide 5 at L = pi/(2*kappa0).
The field is exp(i*beta*z); amplitudes obey da/dz = i*M*a, where M holds the
couplings. kappa0 is the coupling scale, P5 the power fraction in guide 5.
Lengths are in micrometres and couplings in 1/micrometre inside the program.
The device model uses effective indices and lateral slab waveguides. It is too
crude to set gaps for a real strip: at the gaps it gives, a full-vector solution
of the cross-section has couplings about 30% lower.
"""
import numpy as np
from math import comb
from scipy.linalg import expm, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar


def coupling_matrix(couplings):
    return np.diag(couplings, 1) + np.diag(couplings, -1)


def powers(matrix, z):
    return np.abs(expm(1j * matrix * z)[:, 0])**2


# Ideal array: direct matrix exponential against the closed solution
kappa0 = 0.020
n = np.arange(1, 5)
couplings = kappa0 * np.sqrt(n * (5 - n))
M = coupling_matrix(couplings)
L = np.pi / (2 * kappa0)
for z in (0.17 * L, 0.5 * L, 0.83 * L, 1.4 * L):
    c, s = np.cos(kappa0 * z), np.sin(kappa0 * z)
    closed = np.array([np.sqrt(comb(4, k)) * c**(4 - k) * (1j * s)**k
                       for k in range(5)])
    assert np.allclose(expm(1j * M * z)[:, 0], closed, atol=1e-11)

# The first complete transfer is located without using the closed solution
search = minimize_scalar(lambda z: -powers(M, z)[4], bounds=(1, 1.8 * L),
                         method="bounded", options={"xatol": 1e-7})
assert abs(search.x / L - 1) < 1e-4 and abs(search.fun + 1) < 1e-8
rise = [powers(M, z)[4] for z in np.linspace(0.02 * L, L, 80)]
assert np.all(np.diff(rise) > 0)
assert abs(powers(M, 3 * L)[4] - 1) < 1e-10
assert powers(M, 2 * L)[4] < 1e-10

# Equal spacing and alternating parity give a mirror reflection
eigenvalues, vectors = np.linalg.eigh(M)
assert np.allclose(eigenvalues / kappa0, [-4, -2, 0, 2, 4], atol=1e-10)
parity = np.sum(vectors * vectors[::-1], axis=0)
assert np.allclose(parity, [1, -1, 1, -1, 1], atol=1e-10)
assert np.allclose(expm(1j * M * L), np.eye(5)[::-1], atol=1e-10)

# Equal couplings as a contrast, within a stated range of length
uniform = coupling_matrix(np.full(4, couplings.max()))
uniform_best = max(powers(uniform, z)[4] for z in np.linspace(0, 2 * L, 1501))
assert uniform_best < 0.96

# Length error and equal propagation loss
length_error = 2.0
error_loss = 1 - powers(M, L + length_error)[4]
error_estimate = 4 * (kappa0 * length_error)**2
assert abs(error_loss / error_estimate - 1) < 0.02
loss_db_cm = 2.0
alpha = loss_db_cm * np.log(10) / 10 / 1e4
lossy_output = powers(M + 0.5j * alpha * np.eye(5), L)[4]
assert abs(lossy_output - np.exp(-alpha * L)) < 1e-10

# Silicon strip model with rough typical indices
wavelength, width, height = 1.550, 0.450, 0.220
n_silicon, n_silica = 3.48, 1.444


def mode_beta(lam, n_core, thickness, gap=None, symmetry=1, ratio=1.0):
    """Fundamental mode of one slab (gap None) or of an equal pair.
    symmetry: +1 even, -1 odd; ratio: 1 for the scalar field,
    (n_core/n_silica)**2 for an electric field normal to the walls."""
    k = 2 * np.pi / lam

    def phase(beta):
        h = np.sqrt((k * n_core)**2 - beta**2)
        q = np.sqrt(beta**2 - (k * n_silica)**2)
        inner = 1.0 if gap is None else np.tanh(q * gap / 2)**symmetry
        return (h * thickness - np.arctan(ratio * q / h)
                - np.arctan(ratio * q * inner / h))
    return brentq(phase, k * n_silica * (1 + 1e-9), k * n_core * (1 - 1e-9),
                  xtol=1e-13, rtol=1e-14)


def vertical_index(lam, silicon_index):
    return mode_beta(lam, silicon_index, height) * lam / (2 * np.pi)


def pair_coupling(gap, lam=wavelength, silicon_index=n_silicon, normal=False):
    core = vertical_index(lam, silicon_index)
    ratio = (core / n_silica)**2 if normal else 1.0
    even = mode_beta(lam, core, width, gap, 1, ratio)
    odd = mode_beta(lam, core, width, gap, -1, ratio)
    return (even - odd) / 2


core_index = vertical_index(wavelength, n_silicon)
gap_outer, gap_inner = [brentq(lambda g: pair_coupling(g) - target, 0.1, 1.0)
                        for target in couplings[:2]]
gaps = np.array([gap_outer, gap_inner, gap_inner, gap_outer])

# Finite-difference solution of the lateral scalar wave equation
step, margin = 0.002, 1.2


def grid_modes(left_edges, span, count):
    x = np.arange(0, span, step)
    filling = np.zeros_like(x)
    for left in left_edges:
        filling += np.clip(np.minimum(x + step / 2, left + width)
                           - np.maximum(x - step / 2, left), 0, step) / step
    k = 2 * np.pi / wavelength
    index_squared = n_silica**2 + (core_index**2 - n_silica**2) * filling
    diagonal = k**2 * index_squared - 2 / step**2
    off_diagonal = np.full(len(x) - 1, 1 / step**2)
    values, fields = eigh_tridiagonal(diagonal, off_diagonal, select="i",
                                      select_range=(len(x) - count, len(x) - 1))
    return np.sqrt(values), fields


pair_edges = [margin, margin + width + gap_outer]
pair_betas, _ = grid_modes(pair_edges, pair_edges[-1] + width + margin, 2)
grid_coupling = (pair_betas[1] - pair_betas[0]) / 2
assert abs(grid_coupling / couplings[0] - 1) < 0.01  # grid error of 2 nm cells

edges = margin + np.concatenate(([0], np.cumsum(gaps + width)))
span = edges[-1] + width + margin
array_betas, array_fields = grid_modes(edges, span, 5)
first_guide = grid_modes(edges[:1], span, 1)[1][:, 0]
last_guide = grid_modes(edges[-1:], span, 1)[1][:, 0]
weights = (array_fields.T @ first_guide) * (array_fields.T @ last_guide)


def array_transfer(z):
    return np.abs(np.exp(1j * np.outer(np.atleast_1d(z), array_betas))
                  @ weights)**2


full_transfer = array_transfer(L)[0]
lengths = np.linspace(0.85 * L, 1.15 * L, 3001)
full_scan = array_transfer(lengths)
best_length = lengths[np.argmax(full_scan)]
assert full_transfer > 0.95
assert abs(best_length / L - 1) < 0.05

# Independent width errors, with 1 nm rms in each guide
nm = 1e-3


def width_slope(ratio):
    return (mode_beta(wavelength, core_index, width + nm, ratio=ratio)
            - mode_beta(wavelength, core_index, width - nm, ratio=ratio)) / 2


normal_ratio = (core_index / n_silica)**2
rng = np.random.default_rng(7)
width_errors = rng.normal(size=(4000, 5))


def disorder_transfer(slope):
    matrices = M + slope * width_errors[:, :, None] * np.eye(5)
    values, states = np.linalg.eigh(matrices)
    amplitude = np.sum(states[:, 4] * states[:, 0] * np.exp(1j * values * L),
                       axis=1)
    return np.abs(amplitude)**2


slope_scalar, slope_normal = width_slope(1.0), width_slope(normal_ratio)
disorder_scalar = disorder_transfer(slope_scalar)
disorder_normal = disorder_transfer(slope_normal)


# Changed couplings at fixed gaps and fixed length
def changed_array(**change):
    outer = pair_coupling(gap_outer, **change)
    inner = pair_coupling(gap_inner, **change)
    matrix = coupling_matrix([outer, inner, inner, outer])
    return outer, inner, powers(matrix, L)[4]


short_wave = changed_array(lam=1.530)
long_wave = changed_array(lam=1.570)
heating, index_per_kelvin = 50.0, 1.8e-4
hot = changed_array(silicon_index=n_silicon + heating * index_per_kelvin)
normal_field = changed_array(normal=True)

half = powers(M, L / 2)
print(f"coupling scale kappa0 = {kappa0*1e3:.1f} 1/mm")
print("couplings 1-2, 2-3, 3-4, 4-5 =",
      ", ".join(f"{v*1e3:.2f}" for v in couplings), "1/mm")
print(f"transfer length L = {L:.2f} um = {L/1e3:.5f} mm")
print(f"P5 at L, matrix exponential = {powers(M, L)[4]:.8f}")
print("powers in guides 1 to 5 at L/2 =", ", ".join(f"{v:.4f}" for v in half))
print("eigenvalues / kappa0 =",
      ", ".join(f"{round(v, 6) + 0.0:.2f}" for v in eigenvalues / kappa0))
print(f"equal couplings, best P5 from 0 to 2L = {uniform_best:.4f}")
print(f"length error = {length_error:.1f} um")
print(f"power missing from guide 5, direct = {error_loss:.5f}")
print(f"power missing from guide 5, estimate = {error_estimate:.5f}")
print(f"wavelength = {wavelength*1e3:.0f} nm")
print(f"guide width, height = {width*1e3:.0f}, {height*1e3:.0f} nm")
print(f"rough indices silicon, silica = {n_silicon:.2f}, {n_silica:.3f}")
print(f"vertical slab effective index = {core_index:.4f}")
print(f"outer gap, inner gap = {gap_outer*1e3:.1f}, {gap_inner*1e3:.1f} nm")
print(f"outer coupling from grid = {grid_coupling*1e3:.2f} 1/mm")
print(f"five-slab scalar model, P5 at L = {full_transfer:.4f}")
print(f"five-slab scalar model, best length = {best_length:.2f} um")
print(f"five-slab scalar model, best P5 = {full_scan.max():.4f}")
print(f"detuning per nm width, scalar = {slope_scalar*1e3:.2f} 1/mm")
print(f"1 nm rms widths, scalar: mean P5 = {disorder_scalar.mean():.3f}")
print(f"  5th percentile P5 = {np.percentile(disorder_scalar, 5):.3f}")
print(f"detuning per nm width, normal field = {slope_normal*1e3:.2f} 1/mm")
print(f"1 nm rms widths, normal field: mean P5 = {disorder_normal.mean():.3f}")
print(f"  5th percentile P5 = {np.percentile(disorder_normal, 5):.3f}")
print(f"at 1530 nm, scalar: outer coupling = {short_wave[0]*1e3:.2f} 1/mm")
print(f"at 1530 nm, scalar: P5 at L = {short_wave[2]:.4f}")
print(f"at 1570 nm, scalar: outer coupling = {long_wave[0]*1e3:.2f} 1/mm")
print(f"at 1570 nm, scalar: P5 at L = {long_wave[2]:.4f}")
print(f"rough silicon index change per K = {index_per_kelvin:.1e} 1/K")
print(f"heating = {heating:.0f} K, scalar: outer coupling = {hot[0]*1e3:.2f} 1/mm")
print(f"heated array, scalar: P5 at L = {hot[2]:.5f}")
print(f"rough propagation loss = {loss_db_cm:.1f} dB/cm")
print(f"loss over L = {loss_db_cm*L/1e4:.4f} dB")
print(f"output power fraction with loss = {lossy_output:.5f}")
print(f"normal field: outer coupling = {normal_field[0]*1e3:.2f} 1/mm")
print(f"normal field: inner coupling = {normal_field[1]*1e3:.2f} 1/mm")
print(f"normal field, same gaps: P5 at L = {normal_field[2]:.4f}")
print("no test failed")
```

It prints:

```
coupling scale kappa0 = 20.0 1/mm
couplings 1-2, 2-3, 3-4, 4-5 = 40.00, 48.99, 48.99, 40.00 1/mm
transfer length L = 78.54 um = 0.07854 mm
P5 at L, matrix exponential = 1.00000000
powers in guides 1 to 5 at L/2 = 0.0625, 0.2500, 0.3750, 0.2500, 0.0625
eigenvalues / kappa0 = -4.00, -2.00, 0.00, 2.00, 4.00
equal couplings, best P5 from 0 to 2L = 0.9424
length error = 2.0 um
power missing from guide 5, direct = 0.00638
power missing from guide 5, estimate = 0.00640
wavelength = 1550 nm
guide width, height = 450, 220 nm
rough indices silicon, silica = 3.48, 1.444
vertical slab effective index = 2.8517
outer gap, inner gap = 301.4, 278.2 nm
outer coupling from grid = 40.00 1/mm
five-slab scalar model, P5 at L = 0.9887
five-slab scalar model, best length = 78.51 um
five-slab scalar model, best P5 = 0.9887
detuning per nm width, scalar = 3.18 1/mm
1 nm rms widths, scalar: mean P5 = 0.991
  5th percentile P5 = 0.977
detuning per nm width, normal field = 6.91 1/mm
1 nm rms widths, normal field: mean P5 = 0.958
  5th percentile P5 = 0.895
at 1530 nm, scalar: outer coupling = 37.32 1/mm
at 1530 nm, scalar: P5 at L = 0.9586
at 1570 nm, scalar: outer coupling = 42.79 1/mm
at 1570 nm, scalar: P5 at L = 0.9551
rough silicon index change per K = 1.8e-04 1/K
heating = 50 K, scalar: outer coupling = 39.38 1/mm
heated array, scalar: P5 at L = 0.99776
rough propagation loss = 2.0 dB/cm
loss over L = 0.0157 dB
output power fraction with loss = 0.99639
normal field: outer coupling = 40.34 1/mm
normal field: inner coupling = 48.46 1/mm
normal field, same gaps: P5 at L = 0.9995
no test failed
```
